Why hydrogen passivates both boron and phosphorus in silicon

Q: I expose boron-doped and phosphorus-doped silicon to atomic hydrogen, and both lose carriers. A donor impurity should compensate acceptors, and an acceptor impurity should compensate donors. How can one element do both?

A: It changes its charge state. Let E_F be the Fermi level measured from the valence-band edge, and take the energy of neutral interstitial hydrogen as zero. Call e(+/0) the Fermi level at which H⁺ and H⁰ have equal energy, and e(0/−) the one for H⁰ and H⁻. Making H⁺ gives an electron to the reservoir, and making H⁻ takes one from it, so

E₊ = E_F − e(+/0)
E₋ = e(0/−) − E_F

Adding the two removes E_F:

E₊ + E₋ = e(0/−) − e(+/0) = U

If U is negative, at least one of the two energies is negative at every E_F, so H⁰ is never the lowest state. The two ions exchange stability where E₊ = E₋:

e(+/−) = [e(+/0) + e(0/−)]/2

I shall use rough typical levels for silicon, e(+/0) = 0.92 eV and e(0/−) = 0.52 eV. Then U = −0.40 eV and e(+/−) = 0.72 eV. In p-type material E_F lies below 0.72 eV and hydrogen is H⁺. In n-type material with E_F above 0.72 eV it is H⁻. In each case its charge is opposite to that of the ionised dopant, B⁻ or P⁺.

Q: Why should U be negative? Putting a second electron on an atom normally costs repulsion energy.

A: At a fixed position it does. Here the atom moves between charge states, and the relaxation energy can outweigh the repulsion. H⁺ prefers the bond centre between two silicon atoms, and H⁻ prefers the open tetrahedral interstice, called T.

At the bond centre, let a and b be the silicon hybrids pointing at hydrogen, both of energy ε, and let s be the hydrogen 1s orbital. Let each hybrid couple to s with matrix element −t, and neglect the direct coupling of a with b. Then

⟨s|H|(a + b)/√2⟩ = (−t − t)/√2 = −√2 t
⟨s|H|(a − b)/√2⟩ = (−t + t)/√2 = 0

The even combination forms a bonding and an antibonding level with s. The odd combination stays at ε. Two electrons fill the bonding level, which is the state of H⁺. A third electron must enter the odd orbital, where it gains nothing from the proton's orbital, so it is easily given up.

A Hartree–Fock calculation on the bridged cation Si₂H₇⁺ tests this ordering. Its lowest empty orbital has amplitudes 0.153, 0 and −0.153 bohr^(−3/2) at −0.08, 0 and +0.08 nm along the axis, so it is the odd orbital. The silicon atoms must also move apart: lengthening Si–Si from 0.235 to 0.320 nm lowers the energy by 4.37 eV. This free fragment lacks the lattice that resists the stretch, so the number is not a crystal relaxation energy. These values come from a small basis. Adding polarisation and diffuse functions on silicon and the central hydrogen changes the energy gain to 4.0 eV (3.8 eV in MP2) and the amplitude to 0.16, and the orbital stays odd.

Q: And why does the negative ion leave the bond?

A: At the bond centre its two extra electrons would occupy that odd orbital. At T they can complete a hydrogen-like shell without stretching a bond. The host density favours the same choice. In a bulk calculation with a local empirical pseudopotential, the valence density is about 3.3 to 3.5 times the cell average at the unrelaxed bond centre and about 0.13 times at T. A 7.5 Ry cutoff gives 3.26 on one bond and 3.32 averaged over the four bonds, and raising the cutoff to 12.7 Ry moves the average to 3.47. Bond charge attracts a proton and repels a closed H⁻ shell. The silicon cores act in the opposite sense, so the density alone does not decide the site, and energies are needed.

A Si₂H₆ + H fragment compares the sites at equal composition, with T placed on the bond axis behind one silicon atom. The Si–Si distance is 0.320 nm with hydrogen at the bond centre and 0.235 nm with hydrogen at T. Second-order perturbation theory (MP2) gives

E(bond centre) − E(T) = −4.26 eV for total charge +1
E(bond centre) − E(T) = +0.65 eV for total charge −1

Adding two electrons therefore shifts the preference towards T by 0.65 + 4.26 = 4.91 eV. Closed-shell Hartree–Fock gives 5.62 eV. The sign for charge −1 depends on how far the bond may open: at 0.350 nm the bond centre is lower by 0.18 eV in MP2, although the shift towards T is still 3.9 eV. The fragment uses a small basis and a closed-shell reference whose stability at T was not examined, has one silicon neighbour at T instead of four, and carries no lattice strain. Adding d and diffuse functions on silicon changes the MP2 values at 0.320 nm to −4.13 and +0.47 eV, a shift of 4.6 eV, and the Hartree–Fock shift to 6.1 eV, so these numbers are uncertain by at least a few tenths of an eV. It supports the direction of the shift. The absolute preference of H⁻ in the crystal, and the bulk value of U, are inputs here.

Q: So hydrogen takes away my carriers by compensation. Why call it passivation?

A: Because a second step follows: the opposite charges attract and form a neutral pair. The carrier count and the pairing can be separated. For boron density N, total hydrogen H < N and pair density P, let all unpaired boron be ionised and all unpaired hydrogen be H⁺. Neglecting electrons, neutrality reads

p + (H − P) = N − P
p = N − H

P cancels. Charge transfer fixes the number of holes, and pairing decides how many charged centres remain. By the same argument n = N − H for phosphorus, as long as unpaired hydrogen is nearly all H⁻.

Q: Can I overdose the sample and convert p-type to n-type?

A: Only weakly, in this equilibrium model. Let g₊ and g₋ be the numbers of sites per silicon atom: two bond centres and one T site. The Boltzmann weights give

[H⁺]/[H⁻] = (g₊/g₋) exp{[e(+/0) − E_F]/kT − [E_F − e(0/−)]/kT}
= (g₊/g₋) exp{2[e(+/−) − E_F]/kT}

Take H > N in boron-doped material, first without pairs, and neglect free carriers and H⁰. Then [H⁺] − [H⁻] = N and [H⁺] + [H⁻] = H. With r = N/H,

[H⁺]/[H⁻] = (1 + r)/(1 − r) = exp(2 artanh r)

Equating the two ratios and taking logarithms gives

E_F = e(+/−) + (kT/2) ln(g₊/g₋) − kT artanh r

For donors the last sign is plus, because H⁻ is then in excess. At 400 K, kT = 0.03447 eV. For r = 1/2 the terms are 0.720 + 0.012 ∓ 0.019 eV, giving 0.713 eV for boron and 0.751 eV for phosphorus. The full neutrality equation, with carriers and H⁰ included, gives the same values to within 1 meV. With pairing they become 0.732 and 0.735 eV. Extra hydrogen divides itself between H⁺ and H⁻ and holds E_F near e(+/−).

With the levels used here, e(+/−) lies above the middle of the 1.12 eV gap, so the boron-doped sample does end up with more electrons than holes. The effective conduction-band density at 400 K is 4.5×10¹⁹ cm⁻³, and E_F = 0.732 eV gives

n = (4.5×10¹⁹ cm⁻³) exp[−(1.12 − 0.732)/0.03447] ≈ 6×10¹⁴ cm⁻³

That is about 1% of a boron density of 10¹⁷ cm⁻³: 0.6% with the 1.12 eV gap, and 1.1% if the gap is narrowed to its 400 K value near 1.10 eV with the levels held fixed. More hydrogen cannot raise n much further, because E_F stays pinned. All this assumes that the excess hydrogen forms no H₂. At H = 2N, a molecular binding of 1.0 eV relative to H⁺ + H⁻ lowers n to 4×10¹³ cm⁻³, and 1.3 eV leaves the sample weakly p-type.

Q: How many pairs do I get?

A: Let μ be the chemical potential of the free hydrogen ion, with its site energy taken as zero. Its site occupancy is exp(μ/kT) when dilute. A dopant offers four positions, each lower by the binding energy E_b, and holds at most one hydrogen:

[H ion]/(g N_Si) = exp(μ/kT)
P/[dopant ion] = 4 exp[(μ + E_b)/kT]

Dividing the second by the first eliminates μ:

P = K [dopant ion][H ion]
K = [4/(g N_Si)] exp(E_b/kT)

Take N = 1.0×10¹⁷ cm⁻³, H = 0.9×10¹⁷ cm⁻³, N_Si = 5×10²² cm⁻³ and 400 K. Rough bindings are 0.8 eV for B–H and 0.5 eV for P–H, so

K(B) = (4×10⁻²³ cm³) exp(0.8/0.03447) = 4.8×10⁻¹³ cm³
K(P) = (8×10⁻²³ cm³) exp(0.5/0.03447) = 1.6×10⁻¹⁶ cm³

With boron, nearly all the hydrogen is paired. E_F is 0.273 eV and p = 1.0×10¹⁶ cm⁻³, as N − H requires. With phosphorus, 81% is paired, P = 7.3×10¹⁶ cm⁻³, and E_F is 0.831 eV.

Here n is 1.012×10¹⁶ cm⁻³, slightly above N − H. The excess comes from unpaired hydrogen that is not H⁻. Let f₊ and f₀ be the fractions of unpaired hydrogen that are H⁺ and H⁰. Relative to H⁻, each H⁺ leaves two more electrons in the band and each H⁰ one more:

n = N − H + (2f₊ + f₀)(H − P)
= 1.0×10¹⁶ + (0.0064 + 0.0005)(1.7×10¹⁶) ≈ 1.012×10¹⁶ cm⁻³

Q: What happens to the shallow level when a pair forms?

A: A shallow level exists because a carrier is bound by the long-range field of one charge. The pair leaves only a dipole. Use effective atomic units, with length a* = ε_r a₀/m, where ε_r is the relative permittivity, a₀ the Bohr radius and m the carrier mass in electron masses. For charges a distance R apart, with r₁ measured from the attracting one, the potential energy is −1/r₁ + 1/r₂. Define ξ = (r₁ + r₂)/R and η = (r₁ − r₂)/R. Since r₁r₂ = R²(ξ² − η²)/4,

−1/r₁ + 1/r₂ = (r₁ − r₂)/(r₁r₂) = 4η/[R(ξ² − η²)]

For axially symmetric states, the Laplacian is 4/[R²(ξ² − η²)] times ∂_ξ(ξ² − 1)∂_ξ + ∂_η(1 − η²)∂_η. Multiply the zero-energy equation −½∇²ψ + Vψ = 0 by −R²(ξ² − η²)/2 and set ψ = X(ξ)Y(η). It separates:

−d/dη[(1 − η²) dY/dη] + 2RηY = λY
d/dξ[(ξ² − 1) dX/dξ] = λX

At large ξ, X ~ ξ^s with s(s + 1) = λ, so s = −½ ± √(¼ + λ). If the lowest λ is below −¼, X oscillates indefinitely, which signals bound states. If it lies between −¼ and 0, the regular X is a Legendre function with no zero for ξ ≥ 1. The lowest Y also has no zero. A nodeless zero-energy solution rules out any state below zero.

Solving the η equation in Legendre polynomials gives λ = −¼ at R = 0.639. An independent Gaussian-basis diagonalization finds a lowest energy of −0.088 effective hartree at R = 2 and no negative energy at R = 0.5. It does not locate the threshold, because the binding just above it is extremely weak: at R = 0.9 it is only about 10⁻⁴ effective hartree, which that basis misses.

With ε_r = 11.7 and rough masses of 0.40 for holes and 0.26 for electrons, binding needs separations above 0.99 and 1.52 nm. Rough pair separations are 0.15 nm for B–H and 0.40 nm for P–H, so in this model the dipole binds no shallow state. Giving an electron the heavy mass 0.98 in every direction can only favour binding, and the threshold is then 0.404 nm, barely above 0.40 nm. That margin is too small to be a safeguard, because screening is weaker at such short distances than the bulk ε_r implies. The conclusion for phosphorus therefore rests on the averaged mass. The continuum model says nothing about deep levels, which depend on the local bonds.

Q: What are those bonds?

A: Electron counting gives a consistent picture; I have not computed these pair geometries. Boron has three electrons and bonds to three silicon atoms. The fourth silicon atom has one unpaired electron, which forms a Si–H bond with hydrogen near the B–Si bond centre. Phosphorus has five electrons: three make bonds and two form a lone pair. Its fourth silicon neighbour bonds to hydrogen on the side facing away from phosphorus, the antibonding position. That is not the T site of isolated H⁻, because the nearby donor changes the bonding.

Q: Would mobility distinguish a pair from mere compensation?

A: Yes, if ionised impurities limit it. In silicon at 400 K and these dopant densities, lattice vibrations scatter carriers more strongly, so the total mobility changes much less than the impurity scattering computed below. The contrast is clearer in a cooled sample. In the Born approximation, a pair with charge separation d has the single-ion amplitude multiplied by 1 − exp(iq·d), where q is the momentum transfer divided by ħ. Hence

|1 − exp(iq·d)|² = 2 − 2cos(q·d) ≈ (q·d)²

Averaging over directions gives q²d²/3, which is small when qd is small. Weighted by momentum loss at a thermal wavevector, with screening by the remaining carriers, a pair scatters 0.0015 times as much as one ion for boron and 0.0075 times for phosphorus. These ratios are for a carrier energy of kT; at 3kT they rise to 0.0040 and 0.019, which is still small.

Compensation without pairing leaves N + H = 1.9×10¹⁷ cm⁻³ charged centres, more than before hydrogenation. With pairing, the phosphorus sample has

(2.7 + 1.7 + 0.0075 × 7.3)×10¹⁶ ≈ 4.5×10¹⁶ cm⁻³

effective scatterers, and the boron sample has 1.0×10¹⁶ cm⁻³.

Q: How far should I trust this for a real wafer?

A: Trust the mechanism more than the numbers, because the levels and bindings are rough. A Si–H stretch near 2000 cm⁻¹ has a zero-point energy of 0.12 eV, and any difference between sites shifts the levels. Before hydrogenation about 5% of the boron would be neutral at 400 K. Narrowing the gap by 0.03 eV raises n in the phosphorus example to 1.06×10¹⁶ cm⁻³.

The model also assumes that hydrogen forms no molecules. At the calculated E_F and free-hydrogen density, H₂ would match half the total hydrogen if its binding, relative to H⁺ + H⁻, were 0.74 eV with phosphorus or 1.93 eV with boron. If molecules did take half the hydrogen, N − H/2 would leave about 5.5×10¹⁶ carriers per cm³ instead of 1.0×10¹⁶. These thresholds hold E_F and the free hydrogen fixed. If hydrogen is allowed to redistribute, the carrier density at the thresholds is already 1.6×10¹⁶ cm⁻³ with boron and 1.8×10¹⁶ cm⁻³ with phosphorus. The example therefore applies only if molecules are bound about 0.2 eV more weakly than the thresholds, or if their formation is kinetically blocked. For a binding of 1.0 to 1.3 eV the boron example is unchanged, but the phosphorus sample would keep 6.5 to 9.9×10¹⁶ electrons per cm³ in equilibrium, so its passivation would then rest on slow molecule formation.

Pairs also break up. Adding rough migration barriers of 0.5 eV for H⁺ and 0.7 eV for H⁻ gives escape barriers of 1.3 and 1.2 eV. With an attempt rate of 10¹³ s⁻¹, a B–H pair lasts about 20 years at 300 K and 40 minutes at 400 K. A P–H pair lasts about five months and two minutes. These are times for one escape, and they depend strongly on the inputs: a barrier of 1.28 eV with an attempt rate of 2.8×10¹⁴ s⁻¹ shortens the B–H times to about four months and under a minute. Recapture prolongs passivation, while loss of hydrogen to the surface or to molecules ends it. The remaining values are in the numerical output.

Computed values

```
Bulk valence density / average: BC 3.26, T 0.13
Si2H7+ energy, Si-Si 0.320 minus 0.235 nm: -4.37 eV
Si2H7+ LUMO at -0.08, 0, +0.08 nm: 0.1532, 0.0000, -0.1532 bohr^-3/2
Si2H6+H HF E(BC)-E(T): charge + -4.83, charge - 0.78 eV
Si2H6+H HF shift towards T on adding 2 e: 5.62 eV
Si2H6+H MP2 E(BC)-E(T): charge + -4.26, charge - 0.65 eV
Si2H6+H MP2 shift towards T on adding 2 e: 4.91 eV
Inputs: T 400 K, kT 0.03447 eV, gap 1.12 eV
Inputs: e(+/0) 0.92, e(0/-) 0.52 eV
U -0.40 eV, e(+/-) 0.72 eV
Dopants 1.0e+17, hydrogen 9.0e+16, Si atoms 5.0e+22 cm^-3
Band densities: Nc 4.46e+19, Nv 2.76e+19 cm^-3
Lattice sum pairs 210.98, mass action 210.84 (count)
Critical dipole length 0.6393 effective Bohr radii
Dipole lowest energy: length 0.5 0.00103, length 2 -0.08793 eff. hartree
Critical length with mass 0.98: 0.404 nm
Distance where attraction equals kT: 3.57 nm
B: binding input 0.8 eV, K 4.80e-13 cm^3
B: EF 0.273 eV, carriers 1.000e+16 cm^-3
B: carriers without pairing 1.000e+16 cm^-3
B: pairs 8.998e+16 cm^-3, H paired 100.0 %
B: free-H fractions +,0,-: 1.00e+00, 1.42e-08, 2.75e-12
B: EF at H=2N: paired 0.732, unpaired 0.713 eV
B: mass 0.4, charge separation 0.15 nm, critical 0.99 nm
B: continuum attraction there 0.82 eV
B: pair/ion scattering ratio 0.00153
B: effective scatterers 1.02e+16, unpaired 1.90e+17 cm^-3
B: escape barrier 1.3 eV, life 300 K 1.9e+05, 400 K 6.7e-01 h
B: H2 binding (from H+ and H-) for half of H, at this EF and free H: 1.93 eV
P: binding input 0.5 eV, K 1.60e-16 cm^3
P: EF 0.831 eV, carriers 1.012e+16 cm^-3
P: carriers without pairing 1.057e+16 cm^-3
P: pairs 7.299e+16 cm^-3, H paired 81.1 %
P: free-H fractions +,0,-: 3.22e-03, 4.84e-04, 9.96e-01
P: EF at H=2N: paired 0.735, unpaired 0.751 eV
P: mass 0.26, charge separation 0.4 nm, critical 1.52 nm
P: continuum attraction there 0.31 eV
P: pair/ion scattering ratio 0.00748
P: effective scatterers 4.46e+16, unpaired 1.90e+17 cm^-3
P: escape barrier 1.2 eV, life 300 K 4.0e+03, 400 K 3.7e-02 h
P: H2 binding (from H+ and H-) for half of H, at this EF and free H: 0.74 eV
Neglected: neutral/ionised B before H, about 0.053
Neglected: degeneracy N/Nc 0.0022, N/Nv 0.0036
Gap smaller by 0.03 eV: P carriers 1.059e+16 cm^-3
Zero-point energy of a 2000 cm^-1 stretch: 0.124 eV
```
